# Why can a stepped bcc face such as Nb(310) have a lower broken-bond energy than flat Nb(100)?

**Question**

I am comparing Nb(310) with Nb(100) in a bond model. Each bond to a first neighbour costs $\varepsilon_1$ to break and each bond to a second neighbour costs $\varepsilon_2$. I expected the stepped (310) face to cost more than the flat (100) face, but with first neighbours alone it comes out cheaper. What is the formula for a general face $(hkl)$, and at what $\varepsilon_2/\varepsilon_1$ does the order change? I would like to see it derived in two different ways, so that I can trust the factors of two.

---

**Answer**

For $h\ge k\ge l\ge 0$ with $h>0$, the energy per unit area of one surface is

$$
\gamma_{hkl}=\frac{\varepsilon_1\max(2h,\;h+k+l)+\varepsilon_2\,(h+k+l)}{a^2\sqrt{h^2+k^2+l^2}} .
$$

Here $a$ is the edge of the conventional cube. Write $r=\varepsilon_2/\varepsilon_1$. Then (310) lies below (100) when $r<(\sqrt{10}-2)/3$, which is 0.387, and above it when $r$ is larger. The two derivations below share one model but count the bonds differently.

## The model and its conventions

The indices $h,k,l$ are integers that refer to the conventional cubic axes. Cubic symmetry lets us permute them and change their signs, so the ordering $h\ge k\ge l\ge0$ covers every face. I write $N=\sqrt{h^2+k^2+l^2}$ and $\mathbf n=(h,k,l)/N$ for the unit normal.

A bcc crystal has two atoms per cube, so its number density is $\rho=2/a^3$. Each atom has

- 8 first neighbours at $\tfrac a2(\pm1,\pm1,\pm1)$,
- 6 second neighbours at $a(\pm1,0,0)$, $a(0,\pm1,0)$ and $a(0,0,\pm1)$.

Both $\varepsilon_1>0$ and $\varepsilon_2\ge0$ are energies needed to break one bond. They keep their bulk values at the surface, and the atoms stay on their bulk sites. The energy of any piece of crystal is then

$$
E=-\tfrac12\sum_i\left(\varepsilon_1 z_{1,i}+\varepsilon_2 z_{2,i}\right),
$$

where $z_{1,i}$ and $z_{2,i}$ count the first and second neighbours that atom $i$ has. The factor $\tfrac12$ is there because each bond is seen from both of its ends. The surface energy $\gamma$ is the excess of $E$ over the same number of bulk atoms, per unit of true surface area.

## Route 1: cut the crystal and count the bonds through the plane

**Step 1: bonds of one kind.** Take a bond vector $\mathbf b$ with $\mathbf b\cdot\mathbf n>0$. How many bonds of this kind cross a unit area of the cut?

The atoms lie in layers perpendicular to $\mathbf n$. Let $d$ be the layer spacing. Because bcc is a Bravais lattice, all layers are equivalent, and each holds $\rho d$ atoms per unit area. Since $\mathbf b$ is a lattice vector, it leads from one layer to another, so $\mathbf b\cdot\mathbf n=md$ with a positive integer $m$.

Put the cut halfway between two layers. A bond that starts in the $p$-th layer below the cut ends above it if $p\le m$. So $m$ layers contribute, each with $\rho d$ bonds per unit area:

$$
\text{bonds cut per area}=m\,\rho d=\rho\,\mathbf b\cdot\mathbf n .
$$

If $\mathbf b\cdot\mathbf n<0$, the same bonds are described by $-\mathbf b$, so the general count is $\rho\,|\mathbf b\cdot\mathbf n|$. If $\mathbf b\cdot\mathbf n=0$, the bond lies in a layer and is not cut.

**Step 2: share the cost between two surfaces.** The cut makes two surfaces. Inversion through a lattice site maps one half crystal onto the other, apart from a translation, so the two have equal energies. Each one receives half of the cost:

$$
\gamma=\frac{\rho}{2}\sum_{\text{pairs }\pm\mathbf b}\varepsilon_{\mathbf b}\,|\mathbf b\cdot\mathbf n| .
$$

The sum takes one vector from each pair $\pm\mathbf b$. That leaves 4 first-neighbour vectors and 3 second-neighbour vectors.

**Step 3: second neighbours.** The three vectors along the cube axes give

$$
\sum|\mathbf b\cdot\mathbf n|=\frac{a(h+k+l)}{N},
\qquad
\gamma_2=\frac12\cdot\frac{2}{a^3}\cdot\varepsilon_2\,\frac{a(h+k+l)}{N}
=\frac{\varepsilon_2(h+k+l)}{a^2N}.
$$

**Step 4: first neighbours.** The four body diagonals give

$$
\sum|\mathbf b\cdot\mathbf n|=\frac{a}{2N}\,S,
\quad
S=|h+k+l|+|h+k-l|+|h-k+l|+|-h+k+l| .
$$

With $h\ge k\ge l\ge0$ the first three terms are non-negative before the bars are applied, and they add up to $3h+k+l$. The last term can have either sign.

- If $h\le k+l$, it equals $-h+k+l$, and $S=2(h+k+l)$.
- If $h\ge k+l$, it equals $h-k-l$, and $S=4h$.

In the first case $h+k+l\ge2h$, and in the second $2h\ge h+k+l$. Both are therefore contained in $S=2\max(2h,h+k+l)$, and

$$
\gamma_1=\frac12\cdot\frac2{a^3}\cdot\varepsilon_1\cdot\frac{a}{2N}\cdot2\max(2h,h+k+l)
=\frac{\varepsilon_1\max(2h,h+k+l)}{a^2N}.
$$

The sum $\gamma_1+\gamma_2$ is the stated formula.

**The two faces by layers.** For (310) the layer spacing is $d=a/\sqrt{10}$. Two of the diagonals span 2 layers and two span 1, which makes 6 cut first-neighbour bonds per atom of a layer. The cube edges span 3, 1 and 0 layers, which makes 4 cut second-neighbour bonds. A layer has $\rho d=2/(\sqrt{10}\,a^2)$ atoms per area, so after halving

$$
\gamma_{310}=\frac{6\varepsilon_1+4\varepsilon_2}{\sqrt{10}\,a^2}.
$$

For (100) the spacing is $a/2$. Four diagonals span 1 layer each, one cube edge spans 2, and a layer has $1/a^2$ atoms per area. Half of $(4\varepsilon_1+2\varepsilon_2)/a^2$ is

$$
\gamma_{100}=\frac{2\varepsilon_1+\varepsilon_2}{a^2}.
$$

## Route 2: build the surface from columns of atoms

This route cuts nothing in two. It starts from a finished surface and asks which neighbours its atoms lack. By the expression for $E$, each missing neighbour raises the energy by $\tfrac12\varepsilon_1$ or $\tfrac12\varepsilon_2$ relative to the bulk.

**Step 1: columns.** Let $z$ run along the cube axis that belongs to $h$, and let $u$ and $v$ run along the axes that belong to $k$ and $l$. The crystal is a set of columns parallel to $z$, with atoms spaced by $a$ in each column. There are two types:

- corner columns, at $u$ and $v$ equal to integer multiples of $a$, with atoms at integer multiples of $a$ in height;
- centre columns, shifted by $a/2$ in $u$, in $v$ and in height.

There are two columns per projected area $a^2$. Fill every site that does not lie above the plane

$$
z=c-\frac{k}{h}u-\frac{l}{h}v .
$$

Each column then has a top atom, at a distance $g$ below the plane with $0\le g<a$.

**Step 2: height differences.** Move from one column to another, and let the plane drop by $\delta$ on the way. The top atom drops by $D=\delta+g'-g$, where $g'$ belongs to the new column. Hence

$$
\delta-a<D<\delta+a .
$$

If the same move is repeated many times, the top atoms stay within $a$ of the plane. The mean of $D$ is therefore $\delta$. What we need, however, is the mean of $|D|$.

**Step 3: second neighbours.** Each top atom lacks the second neighbour straight above it, which is one missing bond per column.

Next, move by $a$ along $u$. The column type stays the same, so $D$ is an integer multiple of $a$. The plane drops by $\delta=ka/h\ge0$, so $D>-a$, and therefore $D\ge0$. In the higher column, $D/a$ atoms lack their partner in the lower one. Since $D$ is never negative here, the mean number of missing bonds is $\delta/a=k/h$. A move along $v$ gives $l/h$ in the same way.

Counting each pair of columns once, the number of missing second-neighbour bonds per column is

$$
1+\frac kh+\frac lh=\frac{h+k+l}{h}.
$$

**Step 4: first neighbours between two columns.** A first-neighbour bond joins a corner column to a centre column, and the lateral move is $\tfrac a2(1,\pm1)$ or its reverse. Because the two types are shifted by $a/2$ in height, $D$ is an odd multiple of $a/2$. It cannot be zero.

Suppose $|D|=(2j+1)a/2$ with $j\ge0$. Then $j+1$ atoms of the higher column stand above the top of the lower one. Each of them has two partner sites in the lower column, one $a/2$ above it and one $a/2$ below it. The lowest of these atoms lacks one partner and the other $j$ atoms lack both. The number of missing bonds is

$$
2j+1=\frac{2|D|}{a}.
$$

**Step 5: average over the surface.** For the move $\tfrac a2(1,\pm1)$ the plane drops by $\delta_\pm=(k\pm l)a/(2h)$, which is non-negative.

- If $\delta\le a/2$, then $-a<D<3a/2$. The odd multiples of $a/2$ in this range are $-a/2$ and $+a/2$. Every such pair of columns therefore lacks 1 bond, whatever the tilt.
- If $\delta>a/2$, then $D>-a/2$, so $D$ is positive. The mean of $|D|$ equals $\delta$, and the mean number of missing bonds is $2\delta/a$.

Both cases together give $\max(1,2\delta/a)$. For the lower sign, $(k-l)/h\le1$, so the result is 1. For the upper sign it is $\max(1,(k+l)/h)$. Per column the total is

$$
1+\max\!\left(1,\frac{k+l}{h}\right)=\frac{\max(2h,\,h+k+l)}{h}.
$$

**Step 6: convert to true area.** There are $2/a^2$ columns per projected area. The projected area is $h/N$ times the true area, and each missing bond costs half its bond energy. So

$$
\gamma=\frac12\cdot\frac{2}{a^2}\cdot\frac hN\cdot
\frac{\varepsilon_1\max(2h,h+k+l)+\varepsilon_2(h+k+l)}{h},
$$

which is again the stated formula.

**The (310) profile by hand.** Set $l=0$, $k/h=1/3$ and $c=a/10$. At $u=0,\tfrac12,1,\tfrac32,2,\tfrac52$ (in units of $a$) the top atoms sit at heights

$$
0,\;-\tfrac12,\;-1,\;-\tfrac12,\;-1,\;-\tfrac32,
$$

and the next column, at $u=3$, has its top at $-1$, so the pattern repeats one unit lower. Each of the six moves changes the height by $\tfrac12$, up or down. With two neighbours along $v$ for each move, one period lacks 12 first-neighbour bonds.

For second neighbours there are 6 missing bonds on top of the columns, 1 at the drop among the corner columns and 1 at the drop among the centre columns, 8 in all. The period covers a projected area $3a^2$ and a true area $\sqrt{10}\,a^2$. Half of $12\varepsilon_1+8\varepsilon_2$ over this area reproduces $\gamma_{310}$.

## Why the stepped face can win

Route 2 shows where your expectation fails. As long as $h\ge k+l$, tilting the surface away from (100) adds no missing first-neighbour bonds per *projected* area. The true area grows, so the first-neighbour energy per true area falls.

For faces $(hk0)$, let $\theta$ be the tilt from (100), with $\tan\theta=k/h$ and $0\le\theta\le45^\circ$. The formula becomes

$$
\gamma(\theta)=\frac{(2\varepsilon_1+\varepsilon_2)\cos\theta+\varepsilon_2\sin\theta}{a^2}.
$$

If $\varepsilon_2>0$, the energy first rises with slope $\varepsilon_2/a^2$. Because $\gamma''=-\gamma<0$, the curve is an arch. Its crest lies at $\theta_0$ with $\tan\theta_0=r/(2+r)$, and, if $r\le\sqrt2$, it returns to its starting height at $2\theta_0\le45^\circ$. The (310) face has $\tan\theta=1/3$, or $\theta=$ 18.4°. It lies below (100) if this angle exceeds $2\theta_0$.

The same threshold follows from the two energies:

$$
\frac{6+4r}{\sqrt{10}}<2+r
\;\Longleftrightarrow\;
r<\frac{2\sqrt{10}-6}{4-\sqrt{10}}=\frac{\sqrt{10}-2}{3}.
$$

The low-index faces can be ordered in the same way, with $\gamma_{110}=\sqrt2(\varepsilon_1+\varepsilon_2)/a^2$ and $\gamma_{111}=\sqrt3(\varepsilon_1+\varepsilon_2)/a^2$:

| Comparison | Condition | Threshold in $r$ |
|---|---|---|
| (110) below (100) | $r<\sqrt2$ | 1.41 |
| (310) below (100) | $r<(\sqrt{10}-2)/3$ | 0.387 |
| (100) below (111) | $r>(\sqrt3-1)/2$ | 0.366 |

**A lower energy per area does not make (100) break up into (310) facets.** Facets that replace a flat face must have area vectors that add up to the original one. Here $(3,1,0)+(3,\bar1,0)=(6,0,0)$. In units of $\varepsilon_1$, the two facets cost $2(6+4r)=12+8r$, while the flat (100) area they replace costs $6(2+r)=12+6r$. Without any energy for the facet edges, flat (100) is still cheaper for every $r>0$.

## Putting in numbers for a niobium-like crystal

The comparison of the two faces needs $r$ alone. An energy in J/m² also needs $\varepsilon_1$ and $a$.

The vacancy formation energy can set the bond scale. Taking an atom out of the bulk breaks 8 first-neighbour and 6 second-neighbour bonds. Adding it back to the bulk reservoir returns the bulk energy per atom, $4\varepsilon_1+3\varepsilon_2$. With no relaxation around the vacancy,

$$
E_v=(8\varepsilon_1+6\varepsilon_2)-(4\varepsilon_1+3\varepsilon_2)=4\varepsilon_1+3\varepsilon_2,
\qquad
\varepsilon_1=\frac{E_v}{4+3r}.
$$

I use the compiled value $E_v=$ 2.65 eV for niobium (Mehl 1996). The cube edge $a=$ 3.3 Å and the two ratios $r=$ 0.25 and $r=$ 0.5 are assumed parameters, with one ratio on each side of the threshold. The energies are therefore those of the model.

| $r$ (assumed) | $\varepsilon_1$ (eV) | $\gamma_{100}$ (J/m²) | $\gamma_{310}$ (J/m²) | $\gamma_{310}/\gamma_{100}$ |
|---|---|---|---|---|
| 0.25 | 0.558 | 1.85 | 1.82 | 0.984 |
| 0.5 | 0.482 | 1.77 | 1.79 | 1.01 |

At the smaller ratio (310) is the cheaper face, and at the larger ratio (100) is. The ratio in the last column does not depend on $E_v$ or $a$.

## What each route assumes

**Both routes** assume additive bond energies that end at the second neighbours and keep their bulk values, atoms fixed on bulk sites, and a planar termination. The result is an energy of a static lattice, with no entropy term.

**Route 1** also assumes

- a Bravais lattice, so that all layers are equivalent and every bond vector leads from layer to layer;
- inversion symmetry, so that the two new surfaces share the cost equally.

It needs no ordering of $h,k,l$ until the absolute values are resolved. A further shell of neighbours would add its own terms $\varepsilon_{\mathbf b}|\mathbf b\cdot\mathbf n|$ to the same sum.

**Route 2** also assumes

- columns filled without gaps up to one top atom, which the planar termination guarantees;
- a column axis along the largest index, so that $k/h\le1$ and $l/h\le1$ limit the height differences.

It does not need two equal surfaces, because it assigns half of each missing bond to the atom that lacks it. The factor $\tfrac12$ thus comes from the sharing of a cut between two surfaces in Route 1, and from the sharing of a bond between two atoms in Route 2.